Turnaround of a Threshold Shift with Two Competing Exponentials

**Problem**

An amorphous oxide thin-film transistor with an n-type channel is held under steady positive gate bias and steady light. Two processes move its threshold voltage. One raises it, with a final size of 1 V and a time constant of 100 s. The other lowers it, with a final size of 2 V and a time constant of 10000 s. Both start from zero when the stress begins, and they act independently, so that their shifts add.

(a) Estimate when the net shift stops rising and starts to fall, and how high it gets.

(b) Find this turnaround time exactly within the model, show that there is no other, and state when a turnaround exists.

(c) Find when the net shift returns to zero.

(d) Compare the estimate with the exact result, and judge how far the answer can be trusted for a real device.

**The model**

Let P(t) be the size of the positive part and N(t) the size of the negative part, both counted as positive numbers. The net threshold shift is

S(t) = P(t) − N(t).

"Exponential" here means first-order kinetics: each part approaches its final value at a rate proportional to what is still missing. For the positive part,

dP/dt = (A₁ − P)/τ₁, P(0) = 0.

The missing amount u = A₁ − P obeys du/dt = −u/τ₁ and starts at u(0) = A₁. Hence u = A₁ e^(−t/τ₁), and P = A₁ − u. The negative part follows in the same way, so

P(t) = A₁(1 − e^(−t/τ₁)), A₁ = 1 V, τ₁ = 100 s,

N(t) = A₂(1 − e^(−t/τ₂)), A₂ = 2 V, τ₂ = 10000 s.

The volts are final amplitudes, not rates. The rates are the derivatives:

dP/dt = (A₁/τ₁) e^(−t/τ₁), dN/dt = (A₂/τ₂) e^(−t/τ₂).

At the start they are 1 V/100 s = 10 mV/s and 2 V/10000 s = 0.2 mV/s. The process with the smaller final size is at first the faster one by a factor

r = (A₁/τ₁)/(A₂/τ₂) = A₁τ₂/(A₂τ₁) = 50.

**First estimate by scaling**

The net shift stops rising when the two rates are equal. This is a different condition from equality of the two shifts, which would make S zero.

The two time constants differ by a factor of 100. During the first few hundred seconds the slow process has hardly begun to saturate, and its rate stays close to 0.2 mV/s. The fast rate must therefore drop from 10 mV/s to about 0.2 mV/s, a factor of 50. It drops by a factor e in each 100 s. Since e³ ≈ 20 and e⁴ ≈ 55, this takes a little less than four time constants, or a little less than 400 s. As a formula,

(A₁/τ₁) e^(−t/τ₁) ≈ A₂/τ₂,

t_est = τ₁ ln r = 100 s × 3.912 = 391 s.

The height follows from the same picture. At t_est the fast part lacks A₁e^(−t/τ₁) = A₁/r of its final value. The slow part has grown linearly to

A₂ t_est/τ₂ = (A₂τ₁/τ₂) ln r = (A₁/r) ln r,

where the last step uses A₂τ₁/τ₂ = A₁/r, the definition of r rearranged. The estimated height is therefore

S_est = A₁ − A₁/r − (A₁/r) ln r = A₁[1 − (1 + ln r)/r].

With the numbers, S_est = 1 V × (1 − 4.912/50) = 0.902 V.

**Exact solution**

*Turnaround time.* The slope of the net shift is

S′(t) = (A₁/τ₁) e^(−t/τ₁) − (A₂/τ₂) e^(−t/τ₂).

Its sign is easiest to read after the slow rate, which is positive at every finite time, has been taken out as a factor:

S′(t) = (A₂/τ₂) e^(−t/τ₂) [R(t) − 1],

R(t) = r e^(−kt), k = 1/τ₁ − 1/τ₂.

R is the ratio of the fast rate to the slow one. For τ₁ < τ₂ the constant k is positive, so R falls steadily from r towards zero. There are two cases.

If r > 1, R starts above 1 and passes through 1 once. Before that moment S′ is positive, and after it S′ is negative. The net shift has one stationary point, and it is a maximum.

If r ≤ 1, R is below 1 for all t > 0. The net shift then falls from the start and there is no turnaround.

The condition for a turnaround, given τ₁ < τ₂, is thus A₁/τ₁ > A₂/τ₂: the positive process must be the faster one at the beginning. If A₂ ≤ A₁, this always holds, because τ₁ < τ₂. If A₂ > A₁, as here, the final amplitudes alone do not decide it.

Setting R = 1 gives e^(kt) = r, and the logarithm of both sides gives

t* = (ln r)/k = ln[A₁τ₂/(A₂τ₁)] / (1/τ₁ − 1/τ₂).

For the given values k = 0.0100 s⁻¹ − 0.0001 s⁻¹ = 0.0099 s⁻¹, and

t* = 3.9120/(0.0099 s⁻¹) = 395 s = 6.6 min.

A numerical search for the largest value of S(t), and a direct integration of the two kinetic equations, both give 395.15 s, in agreement with the formula.

*Height.* At t* the equality of rates reads

(A₁/τ₁) e^(−t*/τ₁) = (A₂/τ₂) e^(−t*/τ₂).

Multiplying by τ₁ gives the missing part of the fast shift:

A₁ e^(−t*/τ₁) = A₂(τ₁/τ₂) e^(−t*/τ₂).

Inserting this into S = A₁ − A₂ − A₁e^(−t/τ₁) + A₂e^(−t/τ₂) removes the fast exponential:

S(t*) = A₁ − A₂ + A₂(1 − τ₁/τ₂) e^(−t*/τ₂).

Here t*/τ₂ = 0.0395 and e^(−0.0395) = 0.9613, so

S(t*) = 1 V − 2 V + 2 V × 0.99 × 0.9613 = 0.903 V.

The two parts at this moment are +0.981 V and −0.077 V. The positive process is 98% complete, while the negative one has reached about 4% of its final size. The turnaround therefore comes long before the negative shift is comparable with the positive one.

*Flatness.* Let ρ be the common rate at the turnaround, 0.192 mV/s. Differentiating S′ once more multiplies the first term by −1/τ₁ and the second by −1/τ₂. Since both rates equal ρ at t*,

S″(t*) = −ρ/τ₁ + ρ/τ₂ = −ρk = −1.90 × 10⁻⁶ V/s².

Near the top S ≈ S(t*) − ½ρk(t − t*)². A loss of 10 mV is then reached at a distance

|t − t*| = √(2 × 0.010 V/(1.90 × 10⁻⁶ V/s²)) ≈ 103 s.

The full curve lies within 10 mV of its peak from 308 s to 519 s. The interval reaches further on the late side because the third derivative, ρ(1/τ₁² − 1/τ₂²), is positive: the cubic term lifts the curve after t* and lowers it before. A measurement that resolves 10 mV can thus place the turnaround only within a window of about 200 s, unless the whole curve is fitted.

*Return to zero.* After t* the net shift falls steadily towards its final value A₁ − A₂ = −1 V. Since this is negative, S crosses zero once. If A₂ were equal to or smaller than A₁, r would exceed 1 and the curve would still turn around, but it would approach its final value from above and never cross zero at a finite time.

At the crossing the fast part can be taken as complete, which is checked below. The condition S = 0 becomes

A₁ = A₂(1 − e^(−t₀/τ₂)),

e^(−t₀/τ₂) = (A₂ − A₁)/A₂,

t₀ = τ₂ ln[A₂/(A₂ − A₁)] = 10000 s × ln 2 = 6930 s = 1.93 h.

At this time t₀/τ₁ ≈ 69, so the neglected term e^(−69) is of order 10⁻³⁰, and the simplification is safe. The return to zero comes more than 17 times later than the turnaround.

The course of the net shift shows why the times of measurement matter:

- 100 s: +0.612 V
- 200 s: +0.825 V
- 1000 s: +0.810 V
- 3000 s: +0.482 V
- 10000 s: −0.264 V
- 50000 s: −0.987 V

Readings at 200 s and 1000 s alone differ by 15 mV and could suggest a device that has settled. In fact they lie on opposite sides of the maximum, and the larger part of the change is still to come.

**Comparison of estimate and exact result**

The estimate t_est = τ₁ ln r and the exact t* = (ln r)/k differ in one respect: the estimate replaces k by 1/τ₁. Since kτ₁ = 1 − τ₁/τ₂,

t_est = t*(1 − τ₁/τ₂).

The estimate is too early by the fraction τ₁/τ₂ of the exact time, here 1%, or 4 s. The cause is the slow rate, which was held constant but in truth falls by about 4% before the turnaround. The fast rate then needs a little longer to come down to it.

The estimated height, 0.902 V, is too low by about 1.5 mV. The linear growth A₂t/τ₂ overstates the slow part by A₂(t/τ₂)²/2 at leading order. At 391 s this is 2 V × 0.0391²/2 = 1.5 mV, which accounts for the difference. The 4 s error in time hardly matters for the height, because the curve is flat there.

The estimated time rests on τ₁ ≪ τ₂; the linear growth used for the height also needs t* ≪ τ₂. The estimated time becomes poor when the time constants are close: for τ₂ = 2τ₁ it would give half the exact time.

A second limit is r slightly above 1, with τ₂ well above τ₁. Then ln r ≈ r − 1 and t* ≈ (r − 1)/k, which is short. Over this time the slope falls almost linearly from (A₂/τ₂)(r − 1) to zero, so the height is half the initial slope times t*:

S(t*) ≈ (A₂/τ₂)(r − 1)²/(2k).

As r approaches 1 the maximum moves to t = 0 and vanishes as the square of r − 1. A weak turnaround may therefore be lost in the noise.

When r is well above 1, as here, the logarithm makes t* depend only weakly on the amplitudes. If A₂ is doubled and the other three parameters are held fixed, ln r decreases by ln 2, and the turnaround moves earlier by

(ln 2)/k = 0.693/(0.0099 s⁻¹) = 70 s,

to 325 s. The peak falls to 0.833 V.

**A different law of approach**

Threshold shifts can also be fitted by stretched exponentials, in which t/τ is replaced by (t/τ)^β with β < 1. Such a law can describe a spread of trapping times. If both parts have the same β, each rate is

(A/τ^β) β t^(β−1) e^(−(t/τ)^β).

The factor βt^(β−1) is common to both and cancels when the rates are set equal. Taking the logarithm leaves

t*^β (τ₁^(−β) − τ₂^(−β)) = ln[(A₁/A₂)(τ₂/τ₁)^β].

For β = 0.5 the right side is ln(0.5 × 10) = 1.609. Multiplying the equation by τ₁^0.5 gives (t*/τ₁)^0.5 × (1 − 0.1) = 1.609, so t*/τ₁ = 1.788² = 3.20 and t* = 320 s. For β = 0.7 the result is 399 s, almost the original value. For smaller β the time falls quickly, to 218 s at β = 0.4 and 76 s at β = 0.3. A turnaround exists only while the right side is positive, (A₁/A₂)(τ₂/τ₁)^β > 1, which here needs β > ln 2/ln 100 ≈ 0.15. The single stationary point also rests on the common β: with β = 0.7 for the fast part and 0.4 for the slow part, the shift first dips to a shallow minimum of −14 mV near 0.3 s and only then rises to its maximum at 334 s.

The height changes much more: 0.729 V for β = 0.7 and 0.505 V for β = 0.5, against 0.903 V for β = 1. With β = 0.5 the fast part is less complete at the turnaround, and the slow part has grown further. Agreement in the turnaround time alone would therefore not confirm simple exponentials.

**The real case**

The numbers can be placed in a transistor of amorphous In-Ga-Zn-O with 100 nm of SiO₂ as gate insulator and 20 V of gate overdrive, all rough typical values. A plausible reading is that electrons trapped at or in the insulator raise the threshold, while positive charge built up slowly under light lowers it; the curve S(t) cannot prove this assignment. The 2 V negative part is a round model value and is large for positive bias, since strong negative shifts under light are mainly associated with negative gate bias. With an insulator capacitance of about 35 nF/cm², the peak shift corresponds to a net 2 × 10¹¹ or so trapped electrons per cm² if they sit at the channel interface. The field is about 2 MV/cm, below a rough breakdown strength of 8 MV/cm, and Fowler-Nordheim tunnelling through an assumed 3 eV barrier is negligible. Feedback is small but visible: if both final amplitudes shrink in proportion to the remaining overdrive, the turnaround moves to 385 s and the peak to 0.865 V. Temperature can move the time far more than this feedback does. If both processes share a rough activation energy of 0.6 eV, warming from 300 K to 310 K multiplies both time constants by about 0.47. If the final amplitudes do not change with temperature, the ratio r is unchanged, and t* scales by the same factor, to about 190 s, at unchanged height. Two different mechanisms need not share an activation energy, and then r and the height change too: with 0.3 eV for the fast process and 1.0 eV for the slow one, the same warming gives 214 s and 0.812 V. The value of 395 s thus belongs to the stated time constants, and a device that warms under the lamp will not keep them. It belongs equally to the assumed simple exponential law.

Computed results

```
Positive shift: amplitude 1.0 V, time constant 100 s
Negative shift: amplitude 2.0 V, time constant 10000 s
Initial positive rate: 10.00 mV/s
Initial negative rate: 0.20 mV/s
Initial rate ratio r: 50.0
ln r: 3.9120
1/tau1 - 1/tau2: 0.0099 1/s
Turnaround time, formula: 395.15 s = 6.59 min
Turnaround time, numerical maximum: 395.15 s
Turnaround time, integrated kinetics: 395.15 s
Positive part at turnaround: 0.9808 V
Negative part at turnaround: -0.0775 V
Common rate at turnaround: 0.1923 mV/s
Net shift at turnaround: 0.9033 V
Net shift at 10 s: 0.0932 V
Net shift at 100 s: 0.6122 V
Net shift at 200 s: 0.8251 V
Net shift at 1000 s: 0.8096 V
Net shift at 3000 s: 0.4816 V
Net shift at 10000 s: -0.2642 V
Net shift at 50000 s: -0.9865 V
Return to zero shift: 6931.5 s = 1.93 h
Final net shift: -1.0 V
Curvature at peak: -1.903e-06 V/s^2
Within 10 mV of peak: 308 to 519 s
Parabolic half-width for that window: 103 s
Negative amplitude doubled: turnaround 325.1 s, earlier by 70.0 s, peak 0.8333 V
Stretched, beta 0.7: turnaround 399 s, peak 0.729 V
Stretched, beta 0.5: turnaround 320 s, peak 0.505 V
Gate overdrive (rough): 20 V
With overdrive feedback: turnaround 385.1 s, peak 0.8654 V
Activation energy (rough): 0.6 eV
Time factor from 300 K to 310 K: 0.473
Turnaround at 310 K: 187 s
SiO2 thickness: 100 nm, relative permittivity 3.9
Insulator capacitance: 34.5 nF/cm^2
Net sheet charge at peak: 1.95e+11 electrons/cm^2
Insulator field: 2.0 MV/cm (rough breakdown 8 MV/cm)
Tunnel barrier 3.0 eV, mass 0.4 m_e (rough)
Tunnelling exponent: 112
Electrons tunnelled in 10000 s: 5.7e-20 per cm^2
```
